# Threshold exponents of the non-crossing approximation at zero temperature

## Premises

**1. On the model.** An impurity has two multiplets. One consists of $N$ states $|\sigma\rangle$ of energy $\varepsilon_f$ and is labelled $f$. The other consists of $M$ states $|m\rangle$ of energy zero, with one electron fewer, and is labelled $b$. All other impurity states are excluded, which is the limit of infinite on-site repulsion. The conduction electrons carry both indices:

$$H=\sum_{k\sigma m}\varepsilon_k\,c^\dagger_{k\sigma m}c_{k\sigma m}+\varepsilon_f\sum_\sigma|\sigma\rangle\langle\sigma|+V\sum_{k\sigma m}\Big(|\sigma\rangle\langle m|\,c_{k\sigma m}+\text{h.c.}\Big).$$

The operators $|\sigma\rangle\langle m|$ anticommute with the conduction operators, and $V$ is real. Each of the $NM$ bands has a constant density of states $\rho$ for $-D<\varepsilon<D$. The Fermi level is at zero and the temperature is zero. The coupling is measured by

$$\gamma=\rho V^2=\Gamma/\pi .$$

The integer $M$ counts the channels. For $M=1$ the single state $|m\rangle$ is the empty impurity.

**2. On the functions whose exponents are sought.** The resolvent $G_a(z)$, with $a=b$ or $f$, is the diagonal element of $(z-H)^{-1}$ in a state made of one impurity state of multiplet $a$ and the undisturbed Fermi sea. Energies are counted from that of the sea. Self-energies and spectral functions are defined by

$$G_b=\frac1{z-\Sigma_b},\qquad G_f=\frac1{z-\varepsilon_f-\Sigma_f},\qquad A_a(\omega)=-\frac1\pi\,\mathrm{Im}\,G_a(\omega+i0).\tag{1}$$

A resolvent is analytic off the real axis and behaves as $1/z$ at large $|z|$. We require the same of the approximate resolvents below. The variable $\omega$ is a total energy of impurity plus band, so the lower edge of the spectrum has to be calculated.

**3. On which degeneracy goes where.** The non-crossing approximation (NCA) is the premise that each self-energy is its second-order expression in $V$, with the full resolvent inserted for the intermediate state.

Starting from $|m\rangle$, the impurity absorbs an electron of channel $m$ from an occupied level $\varepsilon<0$. The electron can have any of $N$ values of $\sigma$. The hole left behind costs the energy $-\varepsilon$, so the intermediate resolvent is $G_f(z+\varepsilon)$.

Starting from $|\sigma\rangle$, the impurity emits its electron into an empty level $\varepsilon>0$ of any of $M$ channels, and the intermediate resolvent is $G_b(z-\varepsilon)$. Reversing the sign of $\varepsilon$ in this second case gives

$$\Sigma_b(z)=N\gamma\int_{-D}^{0}d\varepsilon\,G_f(z+\varepsilon),\qquad \Sigma_f(z)=M\gamma\int_{-D}^{0}d\varepsilon\,G_b(z+\varepsilon).\tag{2}$$

Each self-energy thus carries the degeneracy of the other multiplet.

## From integral equations to differential equations

**4. On the existence of a threshold.** Define the inverse resolvents with a minus sign:

$$g_b=-\frac1{G_b}=\Sigma_b-\omega,\qquad g_f=-\frac1{G_f}=\varepsilon_f+\Sigma_f-\omega .\tag{3}$$

For $\omega\to-\infty$ both are real and grow as $-\omega$. Let $E_0$ be the upper end of the interval $(-\infty,E_0)$ on which both are positive. The integrals (2) sample the resolvents at arguments below $\omega$, so on this interval both self-energies are real and negative. Hence

$$0<g_b<-\omega,\qquad 0<g_f<\varepsilon_f-\omega ,$$

and the interval ends at a finite $E_0\le\min(0,\varepsilon_f)$. Below $E_0$ the resolvents are real and finite, so both spectral functions vanish there. We solve the problem on this real interval and then continue the solution past $E_0$.

**5. On why a derivative removes the integral.** At zero temperature the occupation of the band is a step, and the density of states is constant. With $\omega'=\omega+\varepsilon$, each integral in (2) becomes $\int_{\omega-D}^{\omega}G(\omega')\,d\omega'$, in which $\omega$ appears in the limits and nowhere else. Its derivative is $G(\omega)-G(\omega-D)$. Differentiating (3) therefore gives

$$\begin{aligned}\frac{dg_b}{d\omega}&=-1-\frac{N\gamma}{g_f(\omega)}+\frac{N\gamma}{g_f(\omega-D)},\\[2pt] \frac{dg_f}{d\omega}&=-1-\frac{M\gamma}{g_b(\omega)}+\frac{M\gamma}{g_b(\omega-D)}.\end{aligned}\tag{4}$$

The middle terms come from the Fermi edge and the last terms from the band edge.

**6. On dropping the band edge.** We take the wide-band limit $D/\gamma\to\infty$, with $|\varepsilon_f|$ growing no faster than $\gamma\ln(D/\gamma)$. The equations will be needed between $\omega=-\sqrt{\gamma D}$ and $E_0$. There $g_a(\omega-D)$ is of order $D$, and the last terms of (4) are of order $\gamma/D$. Integrated over the whole stretch they amount to a change of order $\gamma\sqrt{\gamma/D}$, which vanishes in the limit.

Introduce the dimensionless quantities

$$u=\frac{g_b}{\gamma},\qquad v=\frac{g_f}{\gamma},\qquad x=\frac{E_0-\omega}{\gamma}.$$

The variable $x$ increases downwards from the threshold, which reverses the signs in (4). What remains is a pair of coupled ordinary differential equations:

$$\frac{du}{dx}=1+\frac Nv,\qquad \frac{dv}{dx}=1+\frac Mu .\tag{5}$$

**7. On the first integral.** Multiply the first equation by $1+M/u$ and the second by $1+N/v$. The right-hand sides become equal, so

$$\Big(1+\frac Mu\Big)\frac{du}{dx}=\Big(1+\frac Nv\Big)\frac{dv}{dx}.$$

The two sides are the derivatives of $u+M\ln u$ and of $v+N\ln v$. It follows that

$$v-u+N\ln v-M\ln u=\eta ,\tag{6}$$

with a constant $\eta$.

**8. On where the level position went.** Neither $\varepsilon_f$ nor $D$ appears in (5). They return through $\eta$, which is fixed by going back to the integrals (2) at $\omega=-\sqrt{\gamma D}$. Replace both resolvents under the integrals by $1/(\omega+\varepsilon)$ and use

$$\int_{-D}^0\frac{d\varepsilon}{\omega+\varepsilon}=\ln\frac{|\omega|}{|\omega|+D}.$$

The resulting self-energies are of order $\gamma\ln(D/\gamma)$. The replacement therefore has a relative error of order $(\gamma/|\omega|)\ln(D/\gamma)$, which tends to zero even after multiplication by the logarithm. Since $|\omega|/D$ also tends to zero,

$$g_b=|\omega|+N\gamma\ln\frac{|\omega|}{D},\qquad g_f=|\omega|+\varepsilon_f+M\gamma\ln\frac{|\omega|}{D},\tag{7}$$

up to terms that vanish in the limit.

In (6), the difference $v-u$ is then $\varepsilon_f/\gamma-(N-M)\ln(|\omega|/D)$, and the two logarithms tend to $(N-M)\ln(|\omega|/\gamma)$. The dependence on $\omega$ cancels in the sum:

$$\eta=\frac{\varepsilon_f}{\gamma}+(N-M)\ln\frac D\gamma .\tag{8}$$

The wide-band limit is taken at fixed $\eta$, so that $\gamma\eta$ is the renormalised level position.

## The threshold

**9. On why there is one threshold for two resolvents.** By (5), $u$ and $v$ decrease as $\omega$ rises towards $E_0$. Being positive, they have limits there. If both limits were positive, (5) would be regular at $E_0$ and the positive solution would extend beyond it, contrary to the definition of $E_0$. At least one of them therefore vanishes.

If $u$ vanished while $v$ stayed positive, the left-hand side of (6) would tend to $+\infty$. In the opposite case it would tend to $-\infty$. Neither is compatible with a finite $\eta$, so $u$ and $v$ vanish together at $x=0$.

**10. On the two relations that fix two exponents.** The first relation is (6). The second follows from (5) by the product rule:

$$\frac{d(uv)}{dx}=v\Big(1+\frac Nv\Big)+u\Big(1+\frac Mu\Big)=N+M+u+v .$$

To absorb $\eta$, define

$$\tau=e^{\eta/N},\qquad T_0=\gamma\tau=D\Big(\frac\gamma D\Big)^{M/N}\exp\Big(\frac{\varepsilon_f}{N\gamma}\Big),\tag{9}$$

where $T_0$ is an energy, and rescale:

$$w=\frac v\tau=\frac{g_f}{T_0},\qquad y=\frac{(N+M)\,x}{\tau}=\frac{(N+M)(E_0-\omega)}{T_0}.$$

The two relations become

$$\frac{d(uw)}{dy}=1+\frac{u+\tau w}{N+M},\qquad N\ln w-M\ln u=u-\tau w .\tag{10}$$

Let $\simeq$ mean that the ratio of the two sides tends to one at the threshold. Since $u$ and $w$ vanish there, (10) gives $uw\simeq y$ and $w^N\simeq u^M$. Raising the first of these to the power $N$ and eliminating $w$ gives $u^{N+M}\simeq y^N$. In the same way $w^{N+M}\simeq y^M$. Thus

$$g_b\simeq\gamma\,y^{\alpha_b},\qquad g_f\simeq T_0\,y^{\alpha_f},\qquad \alpha_b=\frac{N}{N+M},\qquad \alpha_f=\frac{M}{N+M}.\tag{11}$$

No power law was assumed on the way. The product rule supplies the sum $\alpha_b+\alpha_f=1$, and the first integral supplies the ratio $\alpha_b/\alpha_f=N/M$.

**11. On the solution away from the threshold.** Let $W$ be the principal branch of the Lambert function, which satisfies $W(\zeta)+\ln W(\zeta)=\ln\zeta$ for $\zeta>0$. Dividing (6) by $N$ brings it into this form with $W=v/N$. The first equation of (5), inverted, reads $dx/du=v/(N+v)$. Together they give the whole solution below $E_0$ with $u$ as parameter:

$$v(u)=N\,W\Big(\frac{\tau}{N}\,u^{M/N}e^{u/N}\Big),\qquad y(u)=\frac{N+M}{\tau}\int_0^u\frac{v(u')\,du'}{N+v(u')}.\tag{12}$$

**12. On the right to continue past the threshold.** Equation (11) is an asymptotic statement on the real axis, and its continuation needs an analytic one. Put $u=t^N$. The function $W(\zeta)=\zeta-\zeta^2+\dots$ is analytic at zero. By (12), $v$ is therefore $\tau t^M$ times an analytic function of $t$ that equals one at $t=0$. Integrating term by term shows that $y$ is $t^{N+M}$ times another such function.

It follows that $y^{1/(N+M)}$ is an analytic function of $t$ with unit slope at the origin. By the inverse function theorem, $t$ is a convergent power series in $y^{1/(N+M)}$, and so are $g_b$ and $g_f$. Their leading terms are (11). By the identity theorem these series represent the inverse resolvents near $E_0$ in the upper half-plane as well.

**13. On the phase and the sign.** Let $\omega$ pass above $E_0$ through the upper half-plane. Then $y\propto E_0-\omega$ passes through the lower half-plane and arrives at $y=|y|e^{-i\pi}$. For the $b$ resolvent this gives

$$G_b(\omega+i0)\simeq-\frac1\gamma\,|y|^{-\alpha_b}e^{i\pi\alpha_b},$$

and $G_f$ has the same form with $T_0$ and $\alpha_f$ in place of $\gamma$ and $\alpha_b$. Taking imaginary parts according to (1) gives the result. As $\omega$ approaches $E_0$ from above,

$$\boxed{\begin{aligned}A_b(\omega)&\simeq\frac{\sin\pi\alpha_b}{\pi\gamma}\left[\frac{T_0}{(N+M)(\omega-E_0)}\right]^{N/(N+M)},\\[4pt] A_f(\omega)&\simeq\frac{\sin\pi\alpha_f}{\pi T_0}\left[\frac{T_0}{(N+M)(\omega-E_0)}\right]^{M/(N+M)},\end{aligned}}\tag{13}$$

while $A_b=A_f=0$ for $\omega<E_0$. The premises are the NCA equations (2), zero temperature, infinite repulsion and a flat band in the wide-band limit.

Both exponents lie between zero and one. The spectral functions are therefore positive and their singularities are integrable. Moreover $(\omega-E_0)G_a\to0$, so neither has a delta function at $E_0$.

The sign and prefactors can be checked with

$$\int_0^\infty\frac{s^{-\alpha}\,ds}{y+s}=\frac{\pi\,y^{-\alpha}}{\sin\pi\alpha},\qquad 0<\alpha<1 .$$

By this formula, the pure powers (13) inserted into $G_a(\omega)=\int A_a(\omega')\,d\omega'/(\omega-\omega')$ return $-1/g_a$ with the $g_a$ of (11).

## What the exponents do not depend on

**14. On the occupation.** We take $E_0$ as the NCA ground-state energy and define the occupation of the $f$ multiplet by the Hellmann–Feynman relation $n_f=\partial E_0/\partial\varepsilon_f$. Independence of $n_f$ has content if $n_f$ actually varies among the solutions (12), so we calculate it.

Write $E_0=\omega+\gamma x$ at a point where (7) holds and $u$ has a large value $U$. There $\omega=-\gamma U+N\gamma\ln(\gamma U/D)$, while $dx/du=1-N/(N+v)$ gives $x=U-N\int_0^U du/(N+v)$. The terms linear in $U$ cancel:

$$E_0=-N\gamma\ln\frac D\gamma-N\gamma\lim_{U\to\infty}\left[\int_0^U\frac{du}{N+v(u)}-\ln U\right].\tag{14}$$

The limit exists because (6) gives $v=u+O(\ln u)$ at large $u$.

From (8), $\partial\eta/\partial\varepsilon_f=1/\gamma$. From (6) at fixed $u$, $\partial v/\partial\eta=v/(N+v)$. Differentiate (14), and then change the variable with $du/dv=(1+N/v)/(1+M/u)$:

$$n_f=\int_0^\infty\frac{N\,v\,du}{(N+v)^3}=\int_0^\infty\frac{N\,dv}{(N+v)^2}\,\frac{u}{M+u}.\tag{15}$$

In the last form, $u=M\,W\big(v^{N/M}e^{(v-\eta)/M}/M\big)$ is the solution of (6) for $u$.

The weight $N/(N+v)^2$ has unit integral, so $n_f$ is an average of $u/(M+u)$. At fixed $v$, (6) shows that $u$ falls monotonically from infinity to zero as $\eta$ runs from $-\infty$ to $+\infty$. Hence $n_f$ falls monotonically from one to zero and takes every value in between. The exponents in (13) are the same for all these values. The occupation enters the threshold law through the scale $T_0$ and the position $E_0$.

**15. On the width of the power-law region.** Put $u=y^{\alpha_b}(1+\delta_b)$ and $w=y^{\alpha_f}(1+\delta_f)$, and keep terms linear in the two small quantities

$$p=y^{\alpha_b},\qquad q=\tau\,y^{\alpha_f}.$$

Integrate the first relation of (10), using $(N+M)(1+\alpha_b)=2N+M$ and $(N+M)(1+\alpha_f)=N+2M$. Expand the logarithms in the second. This gives

$$\delta_b+\delta_f=\frac{p}{2N+M}+\frac{q}{N+2M},\qquad N\delta_f-M\delta_b=p-q ,$$

with the solution

$$\delta_b=-\frac{p}{2N+M}+\frac{2q}{N+2M},\qquad \delta_f=\frac{2p}{2N+M}-\frac{q}{N+2M}.\tag{16}$$

The leading powers dominate when $|p|\ll1$ and $|q|\ll1$. The first condition is $|y|\ll1$ and the second is $|y|\ll\tau^{-(N+M)/M}$. In terms of energy they combine to

$$(N+M)\,|\omega-E_0|\ll\gamma\,\min\big(e^{\eta/N},\,e^{-\eta/M}\big).$$

For negative $\eta$ the bound is $T_0$. The region shrinks exponentially in $|\eta|$ both for $n_f\to1$ and for $n_f\to0$. The occupation thus controls how close to $E_0$ one has to go before the exponents appear.

**16. On a band of finite width.** The powers of $g_b$ and $g_f$ below threshold do not rest on the wide-band limit. Write (4) as

$$\frac{dg_b}{d\omega}=-k_b-\frac{N\gamma}{g_f},\qquad \frac{dg_f}{d\omega}=-k_f-\frac{M\gamma}{g_b},$$

with $k_b=1-N\gamma/g_f(\omega-D)$ and $k_f=1-M\gamma/g_b(\omega-D)$. These coefficients are bounded near $E_0$, because $\omega-D$ stays a finite distance below the threshold. The $g_a$ are bounded by note 4. Integrating the two equations then shows that the positive functions $1/g_f$ and $1/g_b$ are integrable up to $E_0$, and that both $g_a$ have limits there. In the combination

$$\frac{d}{d\omega}\big(N\ln g_f-M\ln g_b\big)=\frac{Mk_b}{g_b}-\frac{Nk_f}{g_f}$$

the terms in $1/(g_bg_f)$ have cancelled, and the right-hand side is integrable. So $g_f^N/g_b^M$ has a finite, non-zero limit, and the two functions again vanish together. The derivative of their product, $-(N+M)\gamma-k_bg_f-k_fg_b$, tends to $-(N+M)\gamma$. These are the two facts used in note 10, and they give the same $\alpha_b$ and $\alpha_f$.

## Numerical illustration

**17. A quantum dot with $N=2$, $M=1$.** Take a model dot with one spin-degenerate level coupled to one channel. Then $\alpha_b=2/3$, $\alpha_f=1/3$, and both sines in (13) equal $\sqrt3/2$:

$$A_b\simeq\frac{\sqrt3}{2\Gamma}\left[\frac{T_0}{3(\omega-E_0)}\right]^{2/3},\qquad A_f\simeq\frac{\sqrt3}{2\pi T_0}\left[\frac{T_0}{3(\omega-E_0)}\right]^{1/3}.\tag{17}$$

The assumed parameters are $\Gamma$ = 0.3 meV, $D$ = 10 meV and three level positions, $\varepsilon_f$ = −0.9, −0.4 and 0.1 meV, which stand for three gate settings. They give $\gamma$ = 0.0955 meV. We use the wide-band solution, with $D$ entering through (8), and all the numbers are those of this model.

The approach to the threshold is measured by the logarithmic slopes, which follow from (5):

$$s_b=\frac{d\ln g_b}{d\ln y}=\frac{x\,(N+v)}{uv},\qquad s_f=\frac{d\ln g_f}{d\ln y}=\frac{x\,(M+u)}{uv}.$$

Here $x=\tau y/(N+M)$. The table gives $\eta$, $T_0$ and $n_f$ from (8), (9) and (15). It also gives $y$ and the slopes from the full solution (12) at two points below threshold, $u_1$ = 0.01 and $u_2$ = 1 × 10⁻⁶.

| Quantity | Setting 1 | Setting 2 | Setting 3 |
|---|---|---|---|
| $\varepsilon_f$ (meV) | −0.9 | −0.4 | 0.1 |
| $\eta$ | −4.77 | 0.462 | 5.70 |
| $T_0$ (meV) | 0.00878 | 0.120 | 1.65 |
| $n_f$ | 0.811 | 0.580 | 0.328 |
| $y$ at $u_1$ | 9.96 × 10⁻⁴ | 9.17 × 10⁻⁴ | 4.71 × 10⁻⁴ |
| $s_b$ at $u_1$ | 0.6669 | 0.6846 | 0.7950 |
| $s_f$ at $u_1$ | 0.3352 | 0.3262 | 0.2646 |
| $y$ at $u_2$ | 1.00 × 10⁻⁹ | 9.99 × 10⁻¹⁰ | 9.87 × 10⁻¹⁰ |
| $s_b$ at $u_2$ | 0.6667 | 0.6669 | 0.6695 |
| $s_f$ at $u_2$ | 0.3333 | 0.3332 | 0.3319 |

The occupation falls from 0.811 to 0.328 across the three settings. At $u_1$ the slopes depart furthest from their limits in setting 3, where $\tau$, and with it the correction $q$ in (16), is largest. At $u_2$ all six slopes lie within one per cent of $2/3$ or $1/3$.

Above the threshold, take setting 1 at $|y|$ = 0.001, which is $\omega-E_0$ = 2.93 × 10⁻⁶ meV. The threshold laws (17) give $A_b$ = 289 meV⁻¹ and $A_f$ = 314 meV⁻¹. Because the exponents add up to one, $T_0$ cancels from the product of the two laws, and at all three gate settings

$$A_b\,A_f\simeq\frac{1}{4\pi\Gamma\,(\omega-E_0)} .$$